# Why a High f_T Does Not Guarantee Power Gain in Graphene Transistors

A graphene transistor with a 100 nm gate is connected to a network analyser. Its drain is effectively shorted for signals, and the ratio of drain current to gate current is followed upward in frequency. Extrapolated to one, the ratio gives a current-gain cutoff frequency $f_T$ of 83 GHz. Can the transistor then amplify a 50 GHz signal?

The belief to be examined says yes: a device that still multiplies current at 50 GHz should deliver more signal power than it takes. There are good reasons to find this plausible. Current gain is real gain, and $f_T$ measures how fast the gate can control the channel. Raising the transconductance, with the other elements fixed, raises the power-gain limit as well. Shortening the channel can also help, provided that a higher gate resistance or weaker saturation does not cancel the benefit. In a transistor with a low-resistance gate and a well-saturated drain current, the power-gain limit can even lie above $f_T$.

But a short circuit receives no power. Current gain into a short does not say what the input signal costs, nor how much of the drain current a useful load can receive. Those two questions bring in the gate resistance and the output conductance.

## The transistor as a two-port

Consider small signals about a fixed bias, with time dependence $e^{j\omega t}$, peak amplitudes, and currents counted positive into the device. Port 1 is the gate, port 2 the drain, and the source is common. The inner transistor has transconductance $g_m$, output conductance $g_{ds}$, and capacitances $C_{gs}$ and $C_{gd}$. With $C=C_{gs}+C_{gd}$, its admittances are

$$
\begin{aligned}
y_{11}&=j\omega C, & y_{12}&=-j\omega C_{gd},\\
y_{21}&=g_m-j\omega C_{gd}, & y_{22}&=g_{ds}+j\omega C_{gd}.
\end{aligned}
$$

Resistances $R_g,R_s,R_d$ lie in series with gate, source and drain. Transit delay and the resistance through which the channel charges are left out here and sized later.

## What $f_T$ sees

First let $R_s=R_d=0$. With the drain shorted, $v_2=0$, and the current gain is

$$h_{21}=\frac{i_2}{i_1}=\frac{y_{21}}{y_{11}}=\frac{g_m-j\omega C_{gd}}{j\omega C}.$$

At low frequency its magnitude is $g_m/(\omega C)$. Extending this line to one gives

$$f_T=\frac{g_m}{2\pi C}.$$

The output conductance is absent because the short puts no voltage across it. The gate resistance is absent because it carries the same current as the gate: it changes the voltage needed to drive that current, not the current ratio. This second argument also holds when $R_s$ and $R_d$ are present.

Contact resistances do alter $f_T$. Let $R=R_s+R_d$. To leading order in frequency the gate current is negligible beside the channel current $i$, so the inner drain-source voltage is $v_{ds}=-iR$. Then

$$i=g_mv_{gs}-g_{ds}Ri
\quad\Rightarrow\quad
v_{gs}=\frac{1+g_{ds}R}{g_m}\,i.$$

The gate current charges both capacitances:

$$i_g=j\omega\left[C_{gs}v_{gs}+C_{gd}(v_{gs}-v_{ds})\right]
=j\omega\left[Cv_{gs}+C_{gd}Ri\right].$$

Inserting $v_{gs}$ and setting the extrapolated ratio $|i/i_g|$ to one gives

$$f_T=\frac{g_m}{2\pi\left[C(1+g_{ds}R)+g_mC_{gd}R\right]}.$$

Weak saturation now enters, but only through the product $g_{ds}R$.

## What power gain requires

The average power absorbed at the two ports is

$$P=\tfrac12\operatorname{Re}(v^\dagger Yv)=\tfrac14v^\dagger(Y+Y^\dagger)v.$$

If this is positive for every $v\neq0$, the device is passive at that frequency. No terminations, and no surrounding network of passive parts, can then make it deliver more signal power than it receives. The maximum oscillation frequency $f_{max}$ is the frequency above which this is so.

The boundary is reached when the determinant of $Y+Y^\dagger$ vanishes:

$$4\operatorname{Re}y_{11}\operatorname{Re}y_{22}-|y_{21}+y_{12}^*|^2=0.$$

Expanding the squares gives $|a+b^*|^2=|a|^2+|b|^2+2\operatorname{Re}(ab)$ and $|a-b|^2=|a|^2+|b|^2-2\operatorname{Re}(ab^*)$. Their difference is $2\operatorname{Re}(ab+ab^*)=4\operatorname{Re}a\operatorname{Re}b$. With $a=y_{21}$ and $b=y_{12}$ the boundary becomes $U=1$, where

$$U=\frac{|y_{21}-y_{12}|^2}{4(\operatorname{Re}y_{11}\operatorname{Re}y_{22}-\operatorname{Re}y_{12}\operatorname{Re}y_{21})}$$

is the unilateral power gain. The denominator will turn out positive, so $U<1$ means a positive determinant.

At the boundary some excitation has zero net absorption. Does power then flow forward, from gate to drain? The first row of $(Y+Y^\dagger)v=0$ gives $v_2=-2\operatorname{Re}y_{11}\,v_1/(y_{12}+y_{21}^*)$. The power entering port 1 is therefore

$$
\begin{aligned}
P_1&=\tfrac12\operatorname{Re}y_{11}|v_1|^2
\left[1-2\operatorname{Re}\frac{y_{12}}{y_{12}+y_{21}^*}\right]\\
&=\tfrac12\operatorname{Re}y_{11}|v_1|^2
\frac{|y_{21}|^2-|y_{12}|^2}{|y_{12}+y_{21}^*|^2}.
\end{aligned}
$$

For $\operatorname{Re}y_{11}>0$ and $|y_{21}|>|y_{12}|$ it is positive, and the same power leaves port 2. The best matched power gain at $f_{max}$ is then one.

## Where the losses enter

Series resistances add directly to the impedance matrix $Z=Y^{-1}$, so $U$ is needed in terms of $Z$. Let an asterisk on a matrix denote conjugation of each element. Then $Z^*(Y+Y^*)Z=Z+Z^*$, and taking determinants gives

$$\det\operatorname{Re}Z=\frac{\det\operatorname{Re}Y}{|\Delta|^2},\qquad \Delta=\det Y.$$

Also $z_{21}-z_{12}=-(y_{21}-y_{12})/\Delta$. Numerator and denominator of $U$ acquire the same factor, so

$$U=\frac{|z_{21}-z_{12}|^2}{4\det\operatorname{Re}Z}.$$

For the inner transistor,

$$
\begin{aligned}
\Delta&=j\omega C(g_{ds}+j\omega C_{gd})+j\omega C_{gd}(g_m-j\omega C_{gd})\\
&=j\omega A-\omega^2P_c,
\end{aligned}
$$

with $A=Cg_{ds}+g_mC_{gd}$ and $P_c=C_{gs}C_{gd}$. Let $M$ be the real part of its impedance matrix. From $z_{11}=y_{22}/\Delta$, $z_{22}=y_{11}/\Delta$, $z_{12}=-y_{12}/\Delta$ and $z_{21}=-y_{21}/\Delta$, multiplication above and below by $\Delta^*=-\omega^2P_c-j\omega A$ gives

$$
\begin{aligned}
|\Delta|^2M_{11}&=\omega^2(C_{gd}A-g_{ds}P_c)=\omega^2C_{gd}^2(g_m+g_{ds}),\\
|\Delta|^2M_{22}&=\omega^2CA,\\
|\Delta|^2M_{12}&=\omega^2C_{gd}A,\\
|\Delta|^2M_{21}&=\omega^2(C_{gd}A+g_mP_c).
\end{aligned}
$$

The top row of $\operatorname{Re}Y$ is zero for the inner device, so $\det M=0$. Without a series resistance, this model has no lossy input. The added resistance matrix has diagonal elements $R_g+R_s$ and $R_s+R_d$, and off-diagonal elements $R_s$. Its determinant is $S=R_gR_s+R_gR_d+R_sR_d$. Expanding the determinant of the sum,

$$
\begin{aligned}
\det\operatorname{Re}Z={}&S+R_gM_{22}+R_dM_{11}\\
&+R_s(M_{11}+M_{22}-M_{12}-M_{21}).
\end{aligned}
$$

In the last bracket, multiplied by $|\Delta|^2/\omega^2$, the terms are

$$C_{gd}^2(g_m+g_{ds})+(C_{gs}-C_{gd})A-g_mC_{gs}C_{gd}=C_{gs}^2g_{ds}.$$

Here $CA-2C_{gd}A=(C_{gs}-C_{gd})A$ was used; after $A$ is inserted, all terms in $g_m$ cancel. Since $|\Delta|^2=\omega^2A^2+\omega^4P_c^2$ and $|z_{21}-z_{12}|^2=g_m^2/|\Delta|^2$,

$$U=\frac{g_m^2}{4\omega^2(K+\omega^2SP_c^2)},$$

$$K=R_gCA+R_sC_{gs}^2g_{ds}+R_dC_{gd}^2(g_m+g_{ds})+SA^2.$$

The denominator is positive and grows with frequency, so $U$ crosses one once. Setting $U=1$ gives a quadratic in $\omega^2$, whose positive root is

$$\omega_{max}^2=\frac{g_m^2}{2\left(K+\sqrt{K^2+SP_c^2g_m^2}\right)}.$$

Above this root the determinant of $Y+Y^\dagger$ stays positive, so neither eigenvalue changes sign. At very high frequency the capacitors short the inner nodes together, $g_m$ loses its control voltage, and three positive resistances remain. Both eigenvalues are positive there, hence everywhere above the root.

Without contact resistance, $S=0$ and $K=R_gCA$. Since $A=C(g_{ds}+2\pi f_TC_{gd})$,

$$f_{max}=\frac{f_T}{2\sqrt{R_g(g_{ds}+2\pi f_TC_{gd})}}.$$

In this case $\operatorname{Re}y_{11}=\omega^2C^2R_g/(1+\omega^2C^2R_g^2)>0$, so the sign condition holds directly.

The bracket has a physical reading. If the gate is left open, a drain voltage $v_d$ puts $v_dC_{gd}/C$ on it through the capacitive divider. The channel responds with an extra conductance $g_mC_{gd}/C=2\pi f_TC_{gd}$. The bracket is therefore the output conductance with an open gate, while $R_g$ consumes input power.

Without contact resistance, it follows that $f_{max}<f_T$ precisely when

$$4R_g(g_{ds}+2\pi f_TC_{gd})>1.$$

Current gain leaves this product undetermined. For $g_{ds}\to0$, the formula becomes $f_{max}=\sqrt{f_T/(8\pi R_gC_{gd})}$: perfect saturation does not remove the feedback limit. For $R_g\to0$ it diverges, which marks the failure of a model without contact losses or charging resistance.

## A 50 GHz signal meets an 83 GHz transistor

Take graphene on semi-insulating SiC, with a gate 100 nm long and 30 µm wide. The parameters are rough typical values, not a fit to one device: $g_m=15$ mS, $g_{ds}=9$ mS, $C_{gs}=15$ fF, $C_{gd}=9$ fF, and $R_s=R_d=6.67$ Ω.

The gate is one metal finger fed at one end, with a sheet resistance of 3 Ω per square. It contains 300 squares, or 900 Ω end to end. Its current leaks capacitively into the channel and, at low frequency, falls linearly to zero at the far end. The dissipation is thus reduced by $\int_0^1(1-s)^2ds=1/3$, and $R_g=300$ Ω.

Without contact resistance, $f_T=15\ \text{mS}/(2\pi\times24\ \text{fF})=99.5$ GHz and $2\pi f_TC_{gd}=5.63$ mS. Hence

$$f_{max}=\frac{99.5\ \text{GHz}}{2\sqrt{300\ \Omega\times14.63\ \text{mS}}}=23.7\ \text{GHz}.$$

The product that had to exceed one is 17.55. Equality of the two frequencies would require $R_g=17.1$ Ω.

With the contacts, $g_{ds}R=0.12$ and $g_mR=0.20$. The effective capacitance in $f_T$ is $24\times1.12+9\times0.20=28.7$ fF, giving $f_T=83.2$ GHz. For $f_{max}$, the four terms of $K$ are, in order, about 2527, 13.5, 13.0 and 498 fF², together 3052 fF². The frequency-dependent term adds only about 1 fF². Therefore

$$f_{max}\simeq\frac{15\ \text{mS}}{4\pi\sqrt{3053}\ \text{fF}}=21.6\ \text{GHz},$$

which is 0.26 of $f_T$.

At 50 GHz the current gain is 1.72, yet $U=0.186$. A search over passive loads, with the input matched for each, finds a best power gain of 0.195. With the gate treated as a lumped 300 Ω, the output power is less than one fifth of the input power. The same search at 21.6 GHz gives a gain of 1.00000, as the boundary argument requires. The two values at 50 GHz need not agree: $U$ is not the gain obtained by terminations alone, although the two meet at one.

The actual crossing $|h_{21}|=1$ lies at 92.4 GHz, above the extrapolated 83.2 GHz, so the choice of definition does not rescue the belief. The numerical output lists these values and the variations below.

## Which cause matters more?

Changing one quantity while holding all others fixed separates the causes:

| Change | $f_T$ (GHz) | $f_{max}$ (GHz) |
|---|---:|---:|
| None | 83.2 | 21.6 |
| $g_{ds}$ divided by 10 | 91.5 | 33.9 |
| $R_g$ divided by 10 | 83.2 | 65.2 |
| Both divided by 10 | 91.5 | 102.0 |

Gate resistance is the larger cause here. Better saturation alone raises $f_{max}$ by a factor of about 1.6 and then meets the feedback through $C_{gd}$. With both improved, $f_{max}$ exceeds $f_T$.

Layout can provide the lower gate resistance. Divide the same total width among $n$ parallel fingers: each has $1/n$ of the original resistance, and paralleling them divides by $n$ again, so $R_g\propto1/n^2$. If the other elements stay fixed and the connecting metal is ignored, six fingers have $R_g=8.33$ Ω and $f_{max}=110.3$ GHz. Their $f_T$ remains 83.2 GHz. One value of $f_T$ is thus compatible with an $f_{max}$ far below it or above it.

## Why graphene tends to saturate weakly

A low-field drift model shows what the missing band gap does. Let $\rho(u)$ be the mobile charge per area, counted as a positive magnitude for electrons and holes together, when the local gate-channel voltage is $u$. Measure $V_g$ from the Dirac point. For constant mobility $\mu$, width $W$ and length $L$, $I=W\mu\rho(V_g-V)\,dV/dx$. Integration along the channel gives

$$I=\frac{W\mu}{L}\int_0^{V_d}\rho(V_g-V)\,dV.$$

Differentiating with respect to $V_g$ and $V_d$ yields

$$\frac{g_m}{g_{ds}}=\frac{\rho(V_g)-\rho(V_g-V_d)}{\rho(V_g-V_d)}
=\frac{\rho_{source}}{\rho_{drain}}-1.$$

In this model, good saturation needs a nearly empty drain end. In a gapless sheet, model the charge as $\rho=\sqrt{\rho_0^2+(C_au)^2}$, with residual charge $\rho_0$ and gate capacitance per area $C_a$. It never falls below $\rho_0$, and beyond the Dirac point it rises again with carriers of the other sign.

For 1 V overdrive, $C_a=0.708$ µF/cm² and a residual density of $5\times10^{11}$ cm⁻², the ratio is 0.96 at $V_d=0.5$ V, peaks at 7.90 at 1.0 V, and returns to 0.96 at 1.5 V. An idealized gapped channel at 300 K, with $\rho=C_a\phi\ln(1+e^{u/\phi})$ and $\phi=k_BT/e$, gives 1, 54.8 and about $10^{10}$. The last value shows ideal pinch-off, not an attainable device gain. At 0.5 V the gap brings almost no benefit, because neither channel is near depletion.

This model explains a tendency; it does not supply the example's $g_m/g_{ds}=1.67$. At 0.5 V across 100 nm the mean field is 50 kV/cm, where constant mobility is doubtful. Velocity saturation can improve current saturation without a gap.

## How far the example can be trusted

Graphene transistors with $f_T$ of order 100 GHz and $f_{max}$ of some tens of GHz are a real regime. The single 30 µm finger of thin metal is deliberately unfavourable; thicker metal or shorter fingers would lower the gate resistance.

Treating the gate as a distributed line changes $f_{max}$ from 21.6 to 22.2 GHz. At 50 GHz the one-third rule is less accurate, since $\omega\times900\ \Omega\times24$ fF is 6.8 there: the line raises the best power gain from 0.195 to 0.24, still far below one. For a rough bias of 0.5 V and 18 mA, one third of the channel's voltage-to-current ratio, the factor for a uniform resistive line charged from one end, gives a charging resistance of 9.3 Ω. A velocity of $2\times10^7$ cm/s gives a delay of 0.50 ps. Together they lower $f_{max}$ to 21.5 GHz. In the six-finger layout they matter more, lowering it from 110.3 to 103.2 GHz. The fall comes from the charging resistance; the delay alone would raise the six-finger value to 113.6 GHz. Its size depends on the factor chosen: a weakly saturated channel charges from both ends, where a uniform line has 1/12 instead of 1/3, and that factor together with the delay gives 110.7 GHz.

Of the corrections to $f_{max}$ estimated in this section for the single-finger device, heating gives the largest. The 9 mW dissipated in the channel raises the SiC surface by only 2.0 K, but a rough interface conductance of 50 MW/(m² K) brings the total to 62 K. If the gate metal warms equally and its resistance rises by 0.4% per kelvin, $f_{max}$ falls to 19.4 GHz, 10% below the original value. The mobility and contacts were held fixed in that estimate.

Quantum capacitance would reduce the source-end gate capacitance in the drift model by a little over 10%. The charge itself, which sets $g_m/g_{ds}$, falls by about 20% at the source, so the gapless peak drops from 7.90 to about 6.0 and the value at 0.5 V rises from 0.96 to about 1.1. The small-signal capacitances were chosen directly. The value of $C_a$ used there corresponds to a 10 nm oxide of relative permittivity 8. One volt across it is 1.0 MV/cm, below the rough several MV/cm at which a good oxide breaks down.

Pad capacitance affects the two measurements differently. A lossless capacitor from gate terminal to ground adds an imaginary term to $y_{11}$. It diverts gate current and lowers the measured $f_T$, but leaves $Y+Y^\dagger$, and hence $f_{max}$, unchanged.

For the 50 GHz signal, none of the corrections computed for the single-finger device brings $f_{max}$ near the required frequency. Its drain current can exceed its gate current there, while every passive load receives less power than the gate consumes.

## Table of computed values

```
gate length 100 nm, width 30 um, gate metal 3 ohm/square
gm 15.0 mS, gds 9.0 mS, gm/gds 1.67
Cgs 15.0 fF, Cgd 9.0 fF
gate end to end 900 ohm, Rg 300 ohm, Rs = Rd = 6.67 ohm
-- without contact resistance
f_T 99.5 GHz, f_max 23.7 GHz
2 pi f_T Cgd 5.63 mS
4 Rg (gds + 2 pi f_T Cgd) = 17.55
Rg at which f_max = f_T: 17.1 ohm
-- with contact resistance
f_T 83.2 GHz, f_max 21.6 GHz, ratio f_max/f_T 0.260
true crossing |h21| = 1 at 92.4 GHz
best matched power gain at f_max 1.00000
at 50 GHz: current gain 1.72, U 0.186
at 50 GHz: best matched power gain 0.195
-- one cause changed at a time
gds/10: f_T 91.5 GHz, f_max 33.9 GHz
Rg/10: f_T 83.2 GHz, f_max 65.2 GHz
both/10: f_T 91.5 GHz, f_max 102.0 GHz
-- same total width, more gate fingers
1 fingers: Rg 300.00 ohm, f_T 83.2 GHz, f_max 21.6 GHz
2 fingers: Rg 75.00 ohm, f_T 83.2 GHz, f_max 42.5 GHz
3 fingers: Rg 33.33 ohm, f_T 83.2 GHz, f_max 62.2 GHz
6 fingers: Rg 8.33 ohm, f_T 83.2 GHz, f_max 110.3 GHz
-- low-field drift: gm/gds at 1 V overdrive
oxide 10 nm, eps_r 8, 0.708 uF/cm2, residual 5.0e+11 /cm2
Vds 0.5 V: gapless 0.96, gapped 1
Vds 1.0 V: gapless 7.90, gapped 54.8
Vds 1.5 V: gapless 0.96, gapped 9.71e+09
largest gapless gm/gds at any Vds 7.90
-- neglected effects
distributed gate: f_max 22.2 GHz
inputs: Vds 0.5 V, current 18 mA, velocity 2e+07 cm/s
Ri 9.3 ohm, delay 0.50 ps: f_max 21.5 GHz
same Ri and delay, 6 fingers: f_max 103.2 GHz
SiC 350 W/(m K), interface 50 MW/(m2 K), metal 0.4 %/K
heating: SiC 2.0 K, with interface 62 K
gate metal hotter by that: f_max 19.4 GHz
quantum capacitance at source 5.8 uF/cm2
it lowers the gate capacitance by 11 %
oxide field at 1 V 1.0 MV/cm
```
